# Defocused Partially Coherent Images as Convolutions with a Scaled Source: verification in Python

```python
"""
Result under test: in paraxial scalar imaging with an incoherent source, if each
diffracted order is passed for all source points or blocked for all of them, then
    I(x, z) = integral S(s) I0(x - wl*z*s, z) ds,
the coherent defocused image I0 of the passed orders convolved with the source
scaled by wl*z.
Symbols: x image position (um), z defocus (um), wl wavelength (um), s source point
and f order frequency (1/um), S normalized source density, NA image-side numerical
aperture, sigma source radius divided by pupil radius.
Intensities are relative to a clear mask. Lengths inside the program are in um.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import j1


def paraxial(f2, z, wl):
    return -np.pi * wl * z * f2


def nonparaxial(f2, z, wl):
    root = np.sqrt(np.maximum(0.0, 1 - wl**2 * f2))
    return 2 * np.pi * z / wl * (root - 1)


def disc_source(radius, centre=(0.0, 0.0), n_radial=12, n_angle=32):
    """Quadrature points and weights of a uniform disc."""
    node, weight = np.polynomial.legendre.leggauss(n_radial)
    r = radius * np.sqrt((node + 1) / 2)
    angle = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
    sx = centre[0] + np.outer(r, np.cos(angle)).ravel()
    sy = centre[1] + np.outer(r, np.sin(angle)).ravel()
    return np.column_stack([sx, sy]), np.repeat(weight / 2 / n_angle, n_angle)


def abbe(x, y, orders, amps, source, weights, z, na, wl,
         phase=paraxial, vector=False):
    """Sum of intensities over source points, with the pupil edge applied."""
    f = orders[None, :, :] + source[:, None, :]
    f2 = np.sum(f**2, axis=2)
    coeff = amps * (f2 <= (na / wl)**2) * np.exp(1j * phase(f2, z, wl))
    waves = np.exp(2j * np.pi * (np.outer(orders[:, 0], x.ravel())
                                 + np.outer(orders[:, 1], y.ravel())))
    if not vector:
        return (weights @ np.abs(coeff @ waves)**2).reshape(x.shape)
    # unpolarized light: mean over two input polarizations, three field components
    a, b = wl * f[..., 0], wl * f[..., 1]
    g = np.sqrt(np.maximum(0.0, 1 - a**2 - b**2))
    parts = [1 - a**2 / (1 + g), -a * b / (1 + g), -a,
             -a * b / (1 + g), 1 - b**2 / (1 + g), -b]
    total = sum(weights @ np.abs((coeff * part) @ waves)**2 for part in parts)
    return (total / 2).reshape(x.shape)


def jinc(v):
    v = np.asarray(v, dtype=float)
    safe = np.where(v == 0, 1.0, v)
    return np.where(v == 0, 1.0, 2 * j1(safe) / safe)


def blur(image, period, radius, z, wl, centre=(0.0, 0.0)):
    """Convolve a periodic image with the defocus-scaled disc source."""
    nx, ny = image.shape
    qx = np.fft.fftfreq(nx, period / nx)[:, None]
    qy = np.fft.fftfreq(ny, period / ny)[None, :]
    factor = jinc(2 * np.pi * radius * wl * abs(z) * np.hypot(qx, qy))
    factor = factor * np.exp(-2j * np.pi * wl * z
                             * (qx * centre[0] + qy * centre[1]))
    return np.fft.ifft2(np.fft.fft2(image) * factor).real


def max_diff(a, b):
    return float(np.max(np.abs(a - b)))


# ---- example inputs: rough typical values of an i-line packaging stepper ----
wl, na, sigma, pitch, z_main = 0.365, 0.16, 0.4, 4.0, 10.0
cutoff = na / wl
on_axis, one = np.zeros((1, 2)), np.ones(1)

# ---- each source point shifts the image: direct Fresnel integral ----
def fresnel_intensity(x, s, z):
    freq = np.array([-0.25, 0.0, 0.25])
    amp = np.array([0.3 + 0.1j, 0.5, 0.2 - 0.25j])
    t = np.linspace(-12, 12, 4001)
    # the integration path is turned by 45 degrees so that the integral converges
    turn = np.exp(1j * np.pi / 4)
    xp = x + t * turn
    field = np.exp(2j * np.pi * np.outer(xp, freq + s)) @ amp
    kernel = np.exp(1j * np.pi * (x - xp)**2 / (wl * z)) / np.sqrt(1j * wl * z)
    return abs(np.sum(kernel * field) * (t[1] - t[0]) * turn)**2

tilt = 0.13
shift_error = max(abs(fresnel_intensity(x, tilt, z_main)
                      - fresnel_intensity(x - wl * z_main * tilt, 0.0, z_main))
                  for x in np.linspace(0, 4, 9))
assert shift_error < 1e-10

# ---- off-axis pole and two-dimensional mask ----
period2d, n2d, z_pole = 10.0, 32, 12.0
axis = np.arange(n2d) * period2d / n2d
X2, Y2 = np.meshgrid(axis, axis, indexing="ij")
orders2 = np.array([[0, 0], [1, 1], [-2, 2], [0, -3], [-5, 0], [4, 0]]) / period2d
amps2 = np.array([0.5, 0.2 + 0.1j, -0.15j, 0.18, 0.12 - 0.1j, 0.2])
pole_centre, pole_radius = np.array([0.15, 0.0]), 0.04
distance = np.linalg.norm(orders2 + pole_centre, axis=1)
always_in = distance + pole_radius <= cutoff
always_out = distance - pole_radius >= cutoff
assert np.all(always_in | always_out)
pole, pole_w = disc_source(pole_radius, pole_centre)
image_pole = abbe(X2, Y2, orders2, amps2, pole, pole_w, z_pole, na, wl)
common = abbe(X2, Y2, orders2[always_in], amps2[always_in],
              on_axis, one, z_pole, np.inf, wl)
axis_pupil = abbe(X2, Y2, orders2, amps2, on_axis, one, z_pole, na, wl)
pole_error = max_diff(image_pole, blur(common, period2d, pole_radius,
                                       z_pole, wl, pole_centre))
wrong_set_error = max_diff(image_pole, blur(axis_pupil, period2d, pole_radius,
                                            z_pole, wl, pole_centre))
assert pole_error < 1e-10
assert wrong_set_error > 0.05

# ---- equal lines and spaces ----
index = np.arange(-7, 8)
orders = np.column_stack([index / pitch, np.zeros(index.size)])


def line_amps(space):
    return space / pitch * np.sinc(index * space / pitch)


amps = line_amps(pitch / 2)
for n in range(4):
    direct = quad(lambda x: np.cos(2 * np.pi * n * x / pitch) / pitch,
                  -pitch / 4, pitch / 4)[0]
    assert abs(direct - amps[index == n][0]) < 1e-12

X = (np.arange(64) * pitch / 64)[:, None]
Y = np.zeros_like(X)
radius = sigma * cutoff
source, weights = disc_source(radius)


def harmonics(z, sig):
    phi = np.pi * wl * z / pitch**2
    u = 2 * np.pi * sig * na * abs(z) / pitch
    mean = 0.25 + 2 / np.pi**2
    first = 2 / np.pi * np.cos(phi) * float(jinc(u))
    second = 2 / np.pi**2 * float(jinc(2 * u))
    return mean, first, second


def line_image(x, z, sig):
    mean, first, second = harmonics(z, sig)
    return (mean + first * np.cos(2 * np.pi * x / pitch)
            + second * np.cos(4 * np.pi * x / pitch))


def nils(z, sig):
    mean, first, second = harmonics(z, sig)
    return np.pi * first / (mean - second)


line_error = 0.0
for z in (-10.0, 0.0, 5.0, 10.0, 15.0):
    full = abbe(X, Y, orders, amps, source, weights, z, na, wl)
    coherent = abbe(X, Y, orders, amps, on_axis, one, z, na, wl)
    line_error = max(line_error, max_diff(full, line_image(X, z, sigma)),
                     max_diff(coherent, line_image(X, z, 0.0)),
                     max_diff(full, blur(coherent, pitch, radius, z, wl)))
    h = 1e-4
    xe = np.array([[pitch / 4 - h], [pitch / 4], [pitch / 4 + h]])
    edge = abbe(xe, 0 * xe, orders, amps, source, weights, z, na, wl).ravel()
    slope = pitch / 2 * (edge[0] - edge[2]) / (2 * h) / edge[1]
    assert abs(slope - nils(z, sigma)) < 1e-5
assert line_error < 1e-10

# ---- clipping threshold, tested in focus on both sides ----
# at sigma 0.50 the pupil edge cuts the source disc, so the quadrature over source
# points is accurate only to a few percent there
sigma_limit = 1 - wl / (pitch * na)
sigma_third = 3 * wl / (pitch * na) - 1
assert sigma < sigma_limit < sigma_third
focus_change = {}
for sig in (0.42, 0.50):
    src, w = disc_source(sig * cutoff, n_radial=60, n_angle=120)
    img = abbe(X, Y, orders, amps, src, w, 0.0, na, wl)
    focus_change[sig] = max_diff(img, line_image(X, 0.0, 0.0))
assert 0.42 < sigma_limit < 0.50
assert focus_change[0.42] < 1e-10 and focus_change[0.50] > 5e-3

# ---- effects left out of the model, at the main defocus ----
model = line_image(X, z_main, sigma)
spherical_rms = 0.03


def with_spherical(f2, z, wavelength):
    rho2 = f2 * (wavelength / na)**2
    zernike = np.sqrt(5) * (6 * rho2**2 - 6 * rho2 + 1)
    return paraxial(f2, z, wavelength) + 2 * np.pi * spherical_rms * zernike


change, law_error = {}, {}
for name, phase in (("nonparaxial", nonparaxial), ("spherical", with_spherical)):
    full = abbe(X, Y, orders, amps, source, weights, z_main, na, wl, phase)
    coherent = abbe(X, Y, orders, amps, on_axis, one, z_main, na, wl, phase)
    change[name] = max_diff(full, model)
    law_error[name] = max_diff(full, blur(coherent, pitch, radius, z_main, wl))
assert law_error["spherical"] > 1e-3
assert law_error["nonparaxial"] > 1e-6

change["vector"] = max_diff(abbe(X, Y, orders, amps, source, weights, z_main,
                                 na, wl, vector=True), model)

half_band = 0.003
nodes, node_w = np.polynomial.legendre.leggauss(3)
band = np.zeros_like(X)
for node, node_weight in zip(nodes, node_w):
    wavelength = wl + half_band * node
    src, w = disc_source(sigma * na / wavelength)
    band += node_weight / 2 * abbe(X, Y, orders, amps, src, w,
                                   z_main, na, wavelength)
change["band"] = max_diff(band, model)

space_error = 0.1
amps_wide = line_amps(pitch / 2 + space_error)
fine, fine_w = disc_source(radius, n_radial=60, n_angle=120)
wide = abbe(X, Y, orders, amps_wide, fine, fine_w, z_main, na, wl)
wide_coherent = abbe(X, Y, orders, amps_wide, on_axis, one, z_main, na, wl)
width_law_error = max_diff(wide, blur(wide_coherent, pitch, radius, z_main, wl))
second_amp = amps_wide[index == 2][0]

mask_thickness = 0.1
mask_phase = np.pi * wl * mask_thickness / pitch**2
resist_thickness, resist_index, silicon_index = 5.0, 1.7, 6.5 + 2.7j
film_defocus = resist_thickness / resist_index
reflectance = abs((silicon_index - resist_index)
                  / (silicon_index + resist_index))**2
standing = 2 * np.sqrt(reflectance) / (1 + reflectance)

# ---- printed numbers ----
print(f"wavelength {wl*1e3:.0f} nm, NA {na:.2f}, sigma {sigma:.2f}")
print(f"pitch {pitch:.1f} um, line = space = {pitch/2:.1f} um")
print(f"pupil radius NA/wl = {cutoff:.4f} 1/um")
print(f"source radius sigma*NA/wl = {radius:.4f} 1/um")
print(f"first order: wl/p = {wl/pitch:.5f}")
print(f"first order outermost: wl/p + sigma*NA = {wl/pitch+sigma*na:.5f}")
print(f"third order innermost: 3wl/p - sigma*NA = {3*wl/pitch-sigma*na:.5f}")
print(f"largest sigma without first-order clipping = {sigma_limit:.4f}")
print(f"largest sigma with third order blocked = {sigma_third:.4f}")
print(f"amplitudes a0 = {amps[index==0][0]:.4f}, a1 = {amps[index==1][0]:.4f}")
print("z in um; blur radius in um; phi in rad; others dimensionless")
for z in (0.0, 5.0, 10.0, 15.0):
    u = 2 * np.pi * sigma * na * z / pitch
    phi = np.pi * wl * z / pitch**2
    print(f"z={z:.0f}: blur {sigma*na*z:.2f}, phi {phi:.4f}, cos {np.cos(phi):.4f}")
    print(f"  u {u:.4f}, D1 {float(jinc(u)):.4f}, D2 {float(jinc(2*u)):.4f}")
    print(f"  edge log-slope: coherent {nils(z,0):.3f}, disc {nils(z,sigma):.3f}")
x_fine = np.linspace(0, pitch, 4001)
for label, sig in (("coherent", 0.0), ("disc source", sigma)):
    mean, first, second = harmonics(z_main, sig)
    print(f"{label}, z={z_main:.0f} um: A {mean:.4f}, B {first:.4f}, C {second:.4f}")
    values = [float(line_image(x, z_main, sig)) for x in (0, pitch/4, pitch/2)]
    print(f"  I space centre {values[0]:.4f}, edge {values[1]:.4f}")
    print(f"  I line centre {values[2]:.4f}, "
          f"minimum {line_image(x_fine, z_main, sig).min():.4f}")
print(f"shift law, Fresnel quadrature: max error {shift_error:.1e}")
print(f"pole source, common orders: max error {pole_error:.1e}")
print(f"pole source, on-axis pupil orders: max error {wrong_set_error:.3f}")
print(f"line image, source-point sum: max error {line_error:.1e}")
for sig, value in focus_change.items():
    print(f"in-focus change due to source, sigma {sig:.2f}: {value:.1e}")
print(f"Neglected effects at z={z_main:.0f} um, max intensity change:")
print(f"  non-paraxial defocus {change['nonparaxial']:.5f}")
print(f"    error of convolution law {law_error['nonparaxial']:.5f}")
print(f"  spherical, {spherical_rms:.2f} waves rms (rough) {change['spherical']:.4f}")
print(f"    error of convolution law {law_error['spherical']:.4f}")
print(f"  vector, unpolarized, high reduction, no radiometric factor {change['vector']:.4f}")
print(f"  bandwidth {2e3*half_band:.0f} nm full (rough) {change['band']:.6f}")
print(f"  space {1e3*space_error:.0f} nm too wide: a2 = {second_amp:.4f}")
print(f"    error of convolution law {width_law_error:.4f}")
print(f"  mask film {1e3*mask_thickness:.0f} nm, 1x mask: phase {mask_phase:.4f} rad")
print(f"  resist {resist_thickness:.0f} um, index {resist_index:.1f} (rough)")
print(f"    added air-equivalent defocus {film_defocus:.2f} um")
print(f"    log-slope at film bottom {nils(z_main+film_defocus, sigma):.3f}")
print(f"  silicon index {silicon_index.real:.1f}+{silicon_index.imag:.1f}i (rough)")
print(f"    reflectance {reflectance:.2f}, standing-wave contrast {standing:.2f}")
print(f"    standing-wave period {1e3*wl/(2*resist_index):.0f} nm")
print("verified")
```

Printed output:

```
wavelength 365 nm, NA 0.16, sigma 0.40
pitch 4.0 um, line = space = 2.0 um
pupil radius NA/wl = 0.4384 1/um
source radius sigma*NA/wl = 0.1753 1/um
first order: wl/p = 0.09125
first order outermost: wl/p + sigma*NA = 0.15525
third order innermost: 3wl/p - sigma*NA = 0.20975
largest sigma without first-order clipping = 0.4297
largest sigma with third order blocked = 0.7109
amplitudes a0 = 0.5000, a1 = 0.3183
z in um; blur radius in um; phi in rad; others dimensionless
z=0: blur 0.00, phi 0.0000, cos 1.0000
  u 0.0000, D1 1.0000, D2 1.0000
  edge log-slope: coherent 8.000, disc 8.000
z=5: blur 0.32, phi 0.3583, cos 0.9365
  u 0.5027, D1 0.9687, D2 0.8789
  edge log-slope: coherent 7.492, disc 6.609
z=10: blur 0.64, phi 0.7167, cos 0.7540
  u 1.0053, D1 0.8789, D2 0.5730
  edge log-slope: coherent 6.032, disc 3.938
z=15: blur 0.96, phi 1.0750, cos 0.4757
  u 1.5080, D1 0.7414, D2 0.2209
  edge log-slope: coherent 3.806, disc 1.730
coherent, z=10 um: A 0.4526, B 0.4800, C 0.2026
  I space centre 1.1353, edge 0.2500
  I line centre 0.1753, minimum 0.1079
disc source, z=10 um: A 0.4526, B 0.4219, C 0.1161
  I space centre 0.9906, edge 0.3365
  I line centre 0.1469, minimum 0.1449
shift law, Fresnel quadrature: max error 2.8e-16
pole source, common orders: max error 1.2e-15
pole source, on-axis pupil orders: max error 0.668
line image, source-point sum: max error 1.6e-15
in-focus change due to source, sigma 0.42: 1.4e-14
in-focus change due to source, sigma 0.50: 5.1e-02
Neglected effects at z=10 um, max intensity change:
  non-paraxial defocus 0.00246
    error of convolution law 0.00191
  spherical, 0.03 waves rms (rough) 0.1799
    error of convolution law 0.1279
  vector, unpolarized, high reduction, no radiometric factor 0.0018
  bandwidth 6 nm full (rough) 0.000002
  space 100 nm too wide: a2 = -0.0249
    error of convolution law 0.0077
  mask film 100 nm, 1x mask: phase 0.0072 rad
  resist 5 um, index 1.7 (rough)
    added air-equivalent defocus 2.94 um
    log-slope at film bottom 2.539
  silicon index 6.5+2.7i (rough)
    reflectance 0.41, standing-wave contrast 0.91
    standing-wave period 107 nm
verified
```
